# Appendix A. Activation strain tensor for regrowth under stress

## A.1 Result and conventions

An amorphised source–drain region of a diamond-lattice semiconductor lies under a nitride cap and regrows epitaxially during an anneal. The crystal fills the space below the front and grows along $+z$. The indices 1, 2 and 3 stand for the axes $x$, $y$ and $z$, which lie along the cube edges of the crystal, with $z$ along [001]. Tension is positive, repeated indices are summed, and $\sigma_{ij}$ is the stress on the crystal side of the front. The in-plane shear $\sigma_{12}$ is zero unless stated otherwise. The front velocity is

$$v=v_0\exp\!\left(\frac{V^*_{ij}\sigma_{ij}}{k_BT}\right),\qquad V^*=\mathrm{diag}(V^*_{11},V^*_{11},V^*_{33}). \tag{A1}$$

The activation strain tensor $V^*_{ij}$ has the dimension of volume. For a pressure $p$, with $\sigma_{ij}=-p\,\delta_{ij}$, and for an equal biaxial stress $\sigma_{11}=\sigma_{22}=\sigma$, $\sigma_{33}=0$, respectively,

$$\frac{\partial\ln v}{\partial p}=-\frac{V^*_{ii}}{k_BT},\qquad \frac{v}{v_0}=\exp\!\left(\frac{2\sigma V^*_{11}}{k_BT}\right). \tag{A2}$$

Let the front carry a ripple $A\cos kx$ of small slope, and let the amorphous side exert no traction on it. With $\bar v$ the velocity of the flat front and $\nu$ Poisson's ratio,

$$\frac{1}{A}\frac{dA}{dt}=-\frac{2(1+\nu)kV^*_{11}\sigma}{k_BT}\,\bar v. \tag{A3}$$

For $V^*_{11}>0$ the ripple therefore grows under in-plane compression and decays under in-plane tension.

**A model source–drain.** Take $T=$ 850 K and the assumed values $V^*_{11}=$ 3 Å³, $V^*_{33}=$ −14 Å³, $\nu=$ 0.25 and $|\sigma|=$ 1 GPa. Then $\partial\ln v/\partial p=$ 0.682 GPa⁻¹, so pressure speeds up this front. Biaxial tension multiplies the velocity by 1.67, and compression multiplies it by 0.600. Assume further a ripple of wavelength 100 nm and initial amplitude 0.5 nm. Under compression, regrowth over an assumed 20 nm multiplies the amplitude by 2.23, to 1.12 nm. The largest slope is then 0.0701.

## A.2 Route I: transition-state theory and a stress function

**Work of the stress.** Consider a region around one crystallisation event, with tractions $\sigma_{ij}n_j$ held on its boundary. For a displacement $u_i$ from a fixed reference, the divergence theorem gives the work

$$\oint \sigma_{ij}n_ju_i\,dS=\sigma_{ij}w_{ij},\qquad w_{ij}=\int\varepsilon_{ij}\,dV.$$

A configuration of energy $E$ thus has the statistical weight $\exp[-(E-w_{ij}\sigma_{ij})/k_BT]$.

**Rate.** Let $Z_R$ and $Z_\ddagger$ be the partition functions, formed with this weight, of the initial state and of the dividing surface. Transition-state theory gives the event rate

$$r=\frac{k_BT}{2\pi\hbar}\frac{Z_\ddagger}{Z_R}.$$

Differentiation of $\ln Z$ brings down $w_{ij}/k_BT$, so at fixed temperature

$$k_BT\,d\ln r=V^*_{ij}\,d\sigma_{ij},\qquad V^*_{ij}=\langle w_{ij}\rangle_\ddagger-\langle w_{ij}\rangle_R.$$

A second differentiation gives

$$k_BT\frac{\partial V^*_{ij}}{\partial\sigma_{kl}}=\mathrm{cov}_\ddagger(w_{ij},w_{kl})-\mathrm{cov}_R(w_{ij},w_{kl}).$$

If the two covariances are equal throughout the stress range, $V^*_{ij}$ is constant there, and integration from zero stress gives $r=r_0\exp(V^*_{ij}\sigma_{ij}/k_BT)$. With a fixed number of event sites per area and a fixed volume crystallised per event, $v$ is proportional to $r$. This is the exponential law in (A1).

**Symmetry.** In the diamond lattice a quarter turn about [001], combined with a translation, maps the crystal onto itself. A front averaged over successive layers is unchanged by the turn. Let

$$Q=\begin{pmatrix}0&-1&0\\1&0&0\\0&0&1\end{pmatrix}.$$

Then $V^*=QV^*Q^{T}$ requires

$$V^*_{11}=V^*_{22},\quad V^*_{12}=-V^*_{12},\quad V^*_{13}=-V^*_{23},\quad V^*_{23}=V^*_{13}.$$

All off-diagonal components vanish, which leaves the diagonal tensor of (A1).

**Two loadings.** For pressure, $V^*_{ij}\sigma_{ij}=-pV^*_{ii}$. For equal biaxial stress, $V^*_{ij}\sigma_{ij}=2\sigma V^*_{11}$. Insertion into (A1) gives both parts of (A2).

**Stress at the ripple.** The front is at $z=h=A\cos kx$, and its normal is $(-h',0,1)$ to first order. Zero traction on it requires, at $z=0$ and to first order in $A$,

$$\delta\sigma_{xz}=\sigma h'=-\sigma Ak\sin kx,\qquad \delta\sigma_{zz}=0. \tag{A4}$$

Define the stress function $\varphi$ by $\delta\sigma_{xx}=\varphi_{zz}$, $\delta\sigma_{zz}=\varphi_{xx}$ and $\delta\sigma_{xz}=-\varphi_{xz}$. These definitions satisfy equilibrium, and isotropic plane-strain elasticity requires $\nabla^4\varphi=0$. The function

$$\varphi=-\sigma A\,z\,e^{kz}\cos kx$$

is biharmonic, decays into the crystal and meets (A4). Its second derivative with respect to $z$ gives, at the front,

$$\delta\sigma_{xx}=-2\sigma kh. \tag{A5}$$

Plane strain adds $\delta\sigma_{yy}=\nu\,\delta\sigma_{xx}$, since $\delta\sigma_{zz}=0$ there.

**Growth of the ripple.** A half turn about [001] reverses the slope. For a smooth dependence on slope, $v_0$ and the diagonal components of $V^*$ therefore have no term linear in $h'$. The component $V^*_{13}$ can have one, but it multiplies $\sigma_{13}$, which is itself of first order. To first order,

$$v=\bar v\left[1+\frac{V^*_{11}(\delta\sigma_{xx}+\delta\sigma_{yy})}{k_BT}\right]
=\bar v\left[1-\frac{2(1+\nu)kV^*_{11}\sigma}{k_BT}\,h\right],$$

where $h$ is measured from the mean front, which advances at $\bar v$, so that $\partial h/\partial t=v-\bar v$. The second term gives (A3).

## A.3 Route II: diffusion over the barrier and line forces

**Crossing time.** Describe the event by a coordinate $\xi$ that diffuses with constant diffusivity $D$ in the potential

$$\Phi(\xi)=U(\xi)-w_{ij}(\xi)\sigma_{ij}.$$

Here $w_{ij}(\xi)$ is the volume-integrated strain of the region, measured from the initial well. The point $a$ is reflecting, and the point $b$, beyond the barrier, is absorbing. Feed in a steady flux $J$ at $a$. The probability density $P$ obeys

$$J=-D\,e^{-\Phi/k_BT}\frac{d}{d\xi}\left(e^{\Phi/k_BT}P\right),\qquad P(b)=0,$$

and integration from $\xi$ to $b$ gives

$$P(\xi)=\frac{J}{D}\,e^{-\Phi(\xi)/k_BT}\int_\xi^b e^{\Phi(\eta)/k_BT}\,d\eta.$$

In a steady state the population equals the flux times the mean residence time. After the order of integration is exchanged, the mean crossing time is

$$\tau=\frac1D\int_a^b d\eta\,e^{\Phi(\eta)/k_BT}\int_a^\eta d\xi\,e^{-\Phi(\xi)/k_BT}. \tag{A6}$$

Suppose that the inner integral comes from a part of the well where $w_{ij}=0$, and the outer integral from a part of the barrier top where $w_{ij}$ has the constant value $V_{ij}$. The stress then leaves the inner integral unchanged and multiplies the outer one by a constant:

$$\tau=\tau_0\exp\!\left(-\frac{V_{ij}\sigma_{ij}}{k_BT}\right). \tag{A7}$$

**Two kinds of layer.** A single (001) layer of the diamond lattice has two mirror planes normal to it, parallel to $x=y$ and to $x=-y$. One mirror exchanges $x$ and $y$; the other exchanges $x$ and $-y$. The first gives $V_{11}=V_{22}$ and $V_{13}=V_{23}$, and the second gives $V_{13}=-V_{23}$. Hence $V_{13}=V_{23}=0$, while $V_{12}=W$ remains free. The next layer is turned by a quarter turn, which changes $W$ to $-W$ and leaves the diagonal components as they were.

Let each layer have thickness $d$ and take a time $g\tau$, with $g$ independent of stress and equal for both kinds. The velocity over a pair of layers is their joint thickness divided by the sum of their times. With $v_0=d/(g\tau_0)$, (A7) gives

$$v=v_0\,\frac{\exp\{[V_{11}(\sigma_{11}+\sigma_{22})+V_{33}\sigma_{33}]/k_BT\}}{\cosh(2\sigma_{12}W/k_BT)}. \tag{A8}$$

For $\sigma_{12}=0$ this is (A1), with $V^*_{11}=V_{11}$ and $V^*_{33}=V_{33}$. Setting all three normal stresses to $-p$ in (A8) and differentiating $\ln v$ gives the first part of (A2). Setting $\sigma_{11}=\sigma_{22}=\sigma$ and $\sigma_{33}=0$ gives the second.

**Stress from line forces.** To first order, removing the traction from the rippled front loads a flat half-space with a tangential force $\sigma h'(s)\,ds$ on each surface strip $ds$. For a tangential line force $F$ per length along $+x$, try the purely radial stress

$$\sigma_{rr}=C\,\frac{\cos\theta}{r},$$

with $\theta$ measured from $+x$ into the crystal. It satisfies equilibrium because $\partial_r\sigma_{rr}+\sigma_{rr}/r=0$, and compatibility because $\cos\theta/r$ is harmonic. The surface away from the force is free of traction. Force balance on a half disc reads

$$F+C\int_0^\pi\cos^2\theta\,d\theta=0,$$

so $C=-\frac{2}{\pi}F$. At the surface, a distance $x-s$ from the force, $\sigma_{xx}=-\frac{2}{\pi}\frac{F}{x-s}$. Superposition gives the principal-value integral

$$\delta\sigma_{xx}(x)=-\frac{2\sigma}{\pi}\,\mathrm{PV}\!\!\int_{-\infty}^{\infty}\frac{h'(s)}{x-s}\,ds
=-\frac{2\sigma}{\pi}\int_0^\infty\frac{h'(x-u)-h'(x+u)}{u}\,du.$$

For $h=A\cos kx$ the numerator is $2Ak\cos kx\,\sin ku$. Since $\int_0^\infty \sin(ku)\,du/u=\pi/2$,

$$\delta\sigma_{xx}=-2\sigma kA\cos kx.$$

Zero strain change along $y$ again requires $\delta\sigma_{yy}=\nu\,\delta\sigma_{xx}$.

**Crest against trough.** The sum $\delta\sigma_{xx}+\delta\sigma_{yy}$ is $-2(1+\nu)kA\sigma$ at a crest and the opposite at a trough. The slope vanishes at both points. The linearised form of (A8) gives

$$2\frac{dA}{dt}=v_{\rm crest}-v_{\rm trough}=-\frac{4(1+\nu)kAV^*_{11}\sigma}{k_BT}\,\bar v,$$

which is (A3). Under compression the crest is less compressed than the trough, so for $V^*_{11}>0$ it advances faster.

## A.4 What each route assumes

**Both routes** take the temperature as uniform and omit reverse events. Stress enters through the activation work, with no separate change of driving force. The stress is uniform over the region of one event. The ripple calculation further assumes:

- an isotropic elastic crystal, deep compared with $1/k$, that stays coherent as it grows;
- an amorphous side that exerts no traction on the front;
- a slope small enough for linearisation, and a velocity without a curvature term.

**Route I** assumes thermal equilibrium between the initial state and the dividing surface, no recrossing of that surface, and a surface that does not move with stress. A constant $V^*_{ij}$ requires equal strain covariances in the two states. The symmetry argument applies to a front averaged over successive layers. The treatment of the ripple requires a smooth dependence of velocity on slope.

**Route II** replaces the no-recrossing condition by overdamped motion along one coordinate, with a diffusivity independent of stress. Its constant tensor requires a strain that is flat across the parts of the well and barrier that dominate (A6). It assigns mirror symmetry to each layer and adds the times of successive layers. With $\sigma_{12}\neq0$ and $W\neq0$, (A8) contains a factor that the constant tensor of Route I lacks. That factor has no term linear in $\sigma_{12}$, so the two routes agree on the tensor defined by the derivative of $k_BT\ln v$ at zero stress.